# Composition-dependent interdiffusion from a positive sum of Gaussian cumulative distributions: a program that tests the result

```python
"""
Result under test: if a diffusion-couple profile is
    c(x) = sum_k w_k Phi((x - m_k)/s_k),  w_k > 0,  sum_k w_k = 1,
then with z_k = (x - m_k)/s_k and Matano plane X = sum_k w_k m_k
    D = sum_k w_k [s_k phi(z_k) + (X - m_k) Phi(z_k)]
        / (2 t sum_k w_k phi(z_k)/s_k).
c: normalised composition (Ni mole fraction), x: position (um),
t: annealing time (s), D: interdiffusion coefficient (um^2/s inside,
cm^2/s in print), Phi and phi: normal distribution function and density,
w, m, s: weight, centre and width of each component.
"""
import numpy as np
from scipy import constants
from scipy.special import ndtr
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import least_squares

TO_CM2 = 1e-8                       # um^2/s to cm^2/s
time_s = 100 * 3600.0
D_cu, D_ni = 0.04, 0.002            # rough regime of Cu-Ni near 1273 K
noise = 0.005
step = 5.0
scan = np.arange(0.0, 800.0 + step / 2, step)
plane_true = 600.0
rng = np.random.default_rng(1)


def density(z):
    return np.exp(-0.5 * z * z) / np.sqrt(2 * np.pi)


def evaluate(x, w, m, s):
    """Composition, slope and flux moment of the mixture."""
    x = np.atleast_1d(np.asarray(x, float))
    z = (x[:, None] - m) / s
    plane = w @ m
    left = (s * density(z) + (plane - m) * ndtr(z)) @ w
    right = (s * density(z) - (plane - m) * ndtr(-z)) @ w
    moment = np.where(x < plane, left, right)
    return ndtr(z) @ w, (density(z) / s) @ w, moment


def unpack(q):
    k = (len(q) + 1) // 3
    a = np.concatenate([[0.0], q[:k - 1]])
    w = np.exp(a - a.max())
    return w / w.sum(), q[k - 1:2 * k - 1], np.exp(q[2 * k - 1:])


def model(q, x):
    w, m, s = unpack(q)
    return ndtr((x[:, None] - m) / s) @ w


def jacobian(q, x):
    w, m, s = unpack(q)
    z = (x[:, None] - m) / s
    cdf, pdf = ndtr(z), density(z)
    c = cdf @ w
    d_logit = w * (cdf - c[:, None])
    return np.hstack([d_logit[:, 1:], -w * pdf / s, -w * z * pdf])


def fit(x, y, k, start=None, max_nfev=150, tol=1e-10):
    low = np.r_[np.full(k - 1, -8.0), np.full(k, x[0] - 200),
                np.full(k, np.log(3 * step))]
    high = np.r_[np.full(k - 1, 8.0), np.full(k, x[-1] + 200),
                 np.full(k, np.log(400.0))]
    if start is None:
        rising = np.maximum.accumulate(y)
        j = np.arange(k)
        mid, lo, hi = [np.interp((j + f) / k, rising, x)
                       for f in (0.5, 0.1, 0.9)]
        width = np.maximum((hi - lo) / 2.56, 20.0)
        starts = [np.r_[np.zeros(k - 1), mid, np.log(width * f)]
                  for f in (0.8, 1.3, 2.0)]
    else:
        starts = [start]
    best = None
    for q0 in starts:
        q0 = np.clip(q0, low + 1e-6, high - 1e-6)
        r = least_squares(lambda q: (model(q, x) - y) / noise, q0,
                          jac=lambda q: jacobian(q, x) / noise,
                          bounds=(low, high), x_scale='jac',
                          ftol=tol, xtol=tol, gtol=tol, max_nfev=max_nfev)
        if best is None or r.cost < best.cost:
            best = r
    return best.x, 2 * best.cost


def table(w, m, s, spacing=1.0):
    x = np.arange(-700.0, 1900.0, spacing)
    c, slope, moment = evaluate(x, w, m, s)
    ok = (c > 1e-9) & (c < 1 - 1e-9)
    return c[ok], moment[ok] / (2 * time_s * slope[ok])


def D_at(comp, w, m, s):
    c, D = table(w, m, s)
    return np.exp(np.interp(comp, c, np.log(D)))


def D_true(c):
    return D_cu * np.exp(c * np.log(D_ni / D_cu))


def solve_couple(diffusivity, h):
    """Finite-volume solution from a step at x = 0."""
    centre = np.arange(-1000 + h / 2, 600, h)

    def rate(_, c):
        D = diffusivity(c)
        flux = -0.5 * (D[1:] + D[:-1]) * np.diff(c) / h
        return -np.diff(np.concatenate([[0.0], flux, [0.0]])) / h

    r = solve_ivp(rate, (0, time_s), (centre > 0).astype(float),
                  method='LSODA', lband=1, uband=1, rtol=1e-6, atol=1e-8,
                  t_eval=[time_s])
    assert r.success
    return CubicSpline(centre, r.y[:, -1])


# --- closed form against its definition, on an arbitrary mixture ---
wt = np.array([0.5, 0.3, 0.2])
mt = np.array([-1.0, 0.4, 2.0])
st = np.array([0.7, 1.6, 0.4])
Xt = wt @ mt
worst_moment = 0.0
for point in (-3.0, -0.5, 0.7, 2.5):
    integral = -quad(lambda u: (u - Xt) * float(
        density((u - mt) / st) / st @ wt), -15, point,
        points=[-2, -1, 0] if point > 0 else None,
        epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    worst_moment = max(worst_moment,
                       abs(integral - evaluate(point, wt, mt, st)[2][0]))
assert worst_moment < 1e-8

# --- both tails tend to the widest component ---
tail_error = 0.0
for sign in (-1, 1):
    xx = mt[1] + sign * 25 * st[1]
    _, sl, mo = evaluate(xx, wt, mt, st)
    expected = st[1]**2 * (xx - Xt) / (xx - mt[1])
    tail_error = max(tail_error, abs(mo[0] / sl[0] / expected - 1))
assert tail_error < 1e-3

# --- positivity, and its loss with a negative weight ---
for _ in range(200):
    wr = rng.dirichlet(np.ones(3))
    mr, sr = rng.uniform(-2, 2, 3), rng.uniform(0.3, 2, 3)
    _, sl, mo = evaluate(np.linspace(-5, 5, 101), wr, mr, sr)
    assert np.all(sl > 0) and np.all(mo > 0)
_, bad_slope, bad_moment = evaluate(1.6, np.array([1.5, -0.5]),
                                    np.zeros(2), np.array([1.0, 2.0]))
assert bad_slope[0] > 0 and bad_moment[0] < 0

# --- probe broadening adds variances ---
blurred = quad(lambda u: ndtr((0.8 - u) / 1.3) * density(u / 0.6) / 0.6,
               -6, 6, epsabs=1e-12)[0]
assert abs(blurred - ndtr(0.8 / np.hypot(1.3, 0.6))) < 1e-9

# --- analytic Jacobian ---
q_test = np.array([0.3, 400.0, 580.0, np.log(120.0), np.log(50.0)])
J = jacobian(q_test, scan)
for i in range(len(q_test)):
    d = np.zeros(len(q_test))
    d[i] = 1e-4
    numeric = (model(q_test + d, scan) - model(q_test - d, scan)) / 2e-4
    assert np.max(np.abs(numeric - J[:, i])) < 1e-6

# --- synthetic experiment from a known D(c) ---
coarse = solve_couple(D_true, 2.0)(scan - plane_true)
clean = solve_couple(D_true, 1.0)(scan - plane_true)
mesh_shift = np.max(np.abs(coarse - clean))
assert mesh_shift < 2e-3
data = clean + noise * rng.standard_normal(len(scan))

window = np.linspace(0.1, 0.9, 17)


def log_error(parts):
    e = np.log(D_at(window, *parts) / D_true(window))
    return np.sqrt(np.mean(e**2))


rows, fits, clean_error = [], {}, {}
for k in (1, 2, 3, 4):
    q, chi2 = fit(scan, data, k)
    q_clean, _ = fit(scan, clean, k)
    misfit = np.max(np.abs(model(q_clean, scan) - clean))
    clean_error[k] = log_error(unpack(q_clean))
    fits[k] = q
    rows.append((k, chi2, chi2 + 2 * (3 * k - 1), log_error(unpack(q)),
                 misfit, clean_error[k]))
assert clean_error[4] < 0.10 and clean_error[4] < clean_error[1] / 4
K = min(rows, key=lambda r: r[2])[0]
q_best = fits[K]
w, m, s = unpack(q_best)
order = np.argsort(m)
w, m, s = w[order], m[order], s[order]
plane = w @ m
fit_error = log_error((w, m, s))
chi2_best = rows[K - 1][1]
assert chi2_best < len(scan) + 4 * np.sqrt(2 * len(scan))
assert fit_error < 0.2 and abs(plane - plane_true) < 3.0

# --- the inferred D(c) must regenerate the fitted profile ---
c_tab, D_tab = table(w, m, s, 0.5)
again = solve_couple(lambda c: np.interp(c, c_tab, D_tab), 1.0)
closure = np.max(np.abs(again(scan - plane) - evaluate(scan, w, m, s)[0]))
assert closure < 3e-3

# --- direct differencing of the same noisy data ---
gradient = np.gradient(data, scan)
mid = 0.5 * (scan[1:] + scan[:-1])
raw_moment = np.r_[0.0, np.cumsum(-(mid - plane_true) * np.diff(data))]
inside = (clean > 0.1) & (clean < 0.9)
raw_D = raw_moment[inside] / (2 * time_s * gradient[inside])
positive = raw_D > 0
raw_error = np.sqrt(np.mean(np.log(
    raw_D[positive] / D_true(clean[inside][positive]))**2))
assert fit_error < raw_error

# --- scatter: resampled from the fit, and over repeated experiments ---
comp = np.array([0.05, 0.1, 0.2, 0.3, 0.5, 0.7, 0.8, 0.9, 0.95])
copies = 40
scatter, centre_log = [], []
for base in (model(q_best, scan), clean):
    logs = []
    for _ in range(copies):
        y = base + noise * rng.standard_normal(len(scan))
        q, _ = fit(scan, y, K, start=q_best, max_nfev=40, tol=1e-8)
        logs.append(np.log(D_at(comp, *unpack(q))))
    p16, p50, p84 = np.percentile(logs, [16, 50, 84], axis=0)
    scatter.append((p84 - p16) / 2)
    centre_log.append(p50)
bias = centre_log[1] - np.log(D_true(comp))
scatter_ratio = np.median(scatter[0] / scatter[1])
assert 0.5 < scatter_ratio < 2.0


# --- form without Matano plane, with composition-dependent volume ---
def volume_form(v_left, v_right):
    x = np.arange(plane - 2500, plane + 2500, 0.25)
    c, slope, _ = evaluate(x, w, m, s)
    v = v_left * (1 - c) + v_right * c
    a = cumulative_trapezoid(c / v, x, initial=0)
    b = cumulative_trapezoid((1 - c) / v, x, initial=0)
    keep = (c > 0.05) & (c < 0.95)
    D = v * ((1 - c) * a + c * (b[-1] - b))
    return x[keep], D[keep] / (2 * time_s * slope[keep])


x_v, D_const = volume_form(1.0, 1.0)
_, sl, mo = evaluate(x_v, w, m, s)
D_closed = mo / (2 * time_s * sl)
plane_free = np.max(np.abs(D_const / D_closed - 1))
assert plane_free < 1e-4
v_cu, v_ni = 7.1, 6.6               # rough molar volumes, cm^3/mol
volume_effect = np.max(np.abs(volume_form(v_cu, v_ni)[1] / D_closed - 1))

# --- other neglected effects ---
probe = 1.0
D_probe = D_at(comp, w, m, np.sqrt(s**2 - probe**2))
probe_effect = np.max(np.abs(D_probe / D_at(comp, w, m, s) - 1))
kB = constants.k / constants.e
T, Q, ramp = 1273.0, 2.5, 10 / 60.0
extra = quad(lambda u: np.exp(-Q / kB * (1 / u - 1 / T)), 300, T,
             points=[1000, 1200])[0] / ramp
temp_effect = np.exp(Q / kB * (1 / T - 1 / (T + 2))) - 1
gb_width_nm, grain_um, gb_ratio = 0.5, 500.0, 1e4
gb_effect = 3 * gb_width_nm * 1e-3 / grain_um * gb_ratio

# --- output ---
print(f"anneal {time_s/3600:.0f} h at {T:.0f} K; {len(scan)} points, "
      f"step {step:.0f} um, noise {noise} mole fraction")
print(f"input D: Cu end {D_cu*TO_CM2:.1e}, Ni end {D_ni*TO_CM2:.1e} cm2/s")
print(f"mesh 2 to 1 um: largest profile shift {mesh_shift:.1e}")
print(f"flux integral minus quadrature: {worst_moment:.1e} (unit mixture)")
print(f"relative error of tail law at 25 widths: {tail_error:.1e}")
print(f"weights 1.5,-0.5, widths 1,2, x=1.6: slope {bad_slope[0]:.4f}, "
      f"2tD {bad_moment[0]/bad_slope[0]:.3f} (dimensionless)")
print("K, chi2, chi2+2p, rms ln D error | noise-free: misfit, rms ln D")
for r in rows:
    print(f"{r[0]}  {r[1]:.1f}  {r[2]:.1f}  {r[3]:.3f} | "
          f"{r[4]:.1e}  {r[5]:.3f}")
print(f"chosen K = {K}; components: weight, centre um, width um")
for a, b, g in zip(w, m, s):
    print(f"  {a:.4f}  {b:.2f}  {g:.2f}")
print(f"Matano plane: fit {plane:.2f} um, true {plane_true:.2f} um")
x0 = 550.0
c0, sl0, mo0 = evaluate(x0, w, m, s)
print(f"evaluation at x = {x0:.0f} um: z, Phi, phi, moment term um")
for a, b, g in zip(w, m, s):
    z = (x0 - b) / g
    term = a * (g * density(z) + (plane - b) * ndtr(z))
    print(f"  {z:.4f}  {ndtr(z):.4f}  {density(z):.4f}  {term:.3f}")
print(f"  c {c0[0]:.4f}, slope {sl0[0]:.6f} /um, moment {mo0[0]:.3f} um, "
      f"D {mo0[0]/(2*time_s*sl0[0])*TO_CM2:.3e} cm2/s")
print(f"  input D at that c: {D_true(c0[0])*TO_CM2:.3e} cm2/s")
print("c, input D, fitted D (cm2/s), resampled scatter %, true scatter %,"
      " bias % (in ln D)")
D_fit = D_at(comp, w, m, s)
for i, c in enumerate(comp):
    print(f"{c:.2f}  {D_true(c)*TO_CM2:.2e}  {D_fit[i]*TO_CM2:.2e}  "
          f"{100*scatter[0][i]:.1f}  {100*scatter[1][i]:.1f}  "
          f"{100*bias[i]:+.1f}")
print(f"copies per scatter {copies}; median scatter ratio "
      f"{scatter_ratio:.2f}")
print("outside the trusted range: c, input D, fitted D (cm2/s)")
for c in (0.001, 0.01, 0.99, 0.999, 0.9999):
    print(f"{c:.4f}  {D_true(c)*TO_CM2:.2e}  "
          f"{D_at(c, w, m, s)*TO_CM2:.2e}")
print(f"common end limit of fitted D: "
      f"{s.max()**2/(2*time_s)*TO_CM2:.2e} cm2/s")
print(f"rms ln D error, c 0.1-0.9: fit {fit_error:.3f}, differencing "
      f"{raw_error:.3f}; non-positive D {np.sum(~positive)} of {len(raw_D)}")
print(f"profile regenerated from fitted D: largest gap {closure:.1e}")
print(f"plane-free quadrature minus closed D: {plane_free:.1e} relative")
print(f"molar volumes {v_cu}, {v_ni} cm3/mol (rough): D changes up to "
      f"{100*volume_effect:.1f} %")
print(f"probe sd {probe:.0f} um: D changes up to {100*probe_effect:.2f} %")
print(f"ramp {ramp*60:.0f} K/min, Q {Q} eV (rough): extra time {extra:.0f} s"
      f" = {100*extra/time_s:.2f} %")
print(f"temperature error 2 K: D changes {100*temp_effect:.1f} %")
print(f"grain boundaries {gb_width_nm} nm, grains {grain_um:.0f} um, D ratio "
      f"{gb_ratio:.0e} (rough): {100*gb_effect:.0f} %")
print("no test failed")
```

Output:

```
anneal 100 h at 1273 K; 161 points, step 5 um, noise 0.005 mole fraction
input D: Cu end 4.0e-10, Ni end 2.0e-11 cm2/s
mesh 2 to 1 um: largest profile shift 6.5e-05
flux integral minus quadrature: 2.2e-16 (unit mixture)
relative error of tail law at 25 widths: 1.5e-05
weights 1.5,-0.5, widths 1,2, x=1.6: slope 0.0940, 2tD -1.312 (dimensionless)
K, chi2, chi2+2p, rms ln D error | noise-free: misfit, rms ln D
1  10225.1  10229.1  0.734 | 8.7e-02  0.734
2  734.7  744.7  0.203 | 2.3e-02  0.203
3  210.3  226.3  0.079 | 6.5e-03  0.072
4  150.6  172.6  0.038 | 1.6e-03  0.024
chosen K = 4; components: weight, centre um, width um
  0.1484  448.82  114.05
  0.2889  570.36  62.49
  0.4059  645.55  34.41
  0.1568  679.95  17.76
Matano plane: fit 600.03 um, true 600.00 um
evaluation at x = 550 um: z, Phi, phi, moment term um
  0.8871  0.8125  0.2692  22.784
  -0.3258  0.3723  0.3783  10.023
  -2.7772  0.0027  0.0084  0.067
  -7.3154  0.0000  0.0000  0.000
  c 0.2292, slope 0.002199 /um, moment 32.874 um, D 2.077e-10 cm2/s
  input D at that c: 2.013e-10 cm2/s
c, input D, fitted D (cm2/s), resampled scatter %, true scatter %, bias % (in ln D)
0.05  3.44e-10  3.71e-10  4.2  5.2  +3.8
0.10  2.96e-10  3.01e-10  5.4  4.7  -2.6
0.20  2.20e-10  2.16e-10  3.7  3.4  +1.4
0.30  1.63e-10  1.75e-10  3.0  4.5  -1.2
0.50  8.94e-11  8.58e-11  2.6  3.5  +2.2
0.70  4.91e-11  5.06e-11  2.3  2.8  -1.2
0.80  3.64e-11  3.57e-11  2.1  1.9  -1.2
0.90  2.70e-11  2.61e-11  2.9  3.6  +2.6
0.95  2.32e-11  2.33e-11  5.5  4.9  +4.9
copies per scatter 40; median scatter ratio 0.84
outside the trusted range: c, input D, fitted D (cm2/s)
0.0010  3.99e-10  2.66e-10
0.0100  3.88e-10  3.04e-10
0.9900  2.06e-11  2.65e-11
0.9990  2.01e-11  5.13e-11
0.9999  2.00e-11  9.87e-11
common end limit of fitted D: 1.81e-10 cm2/s
rms ln D error, c 0.1-0.9: fit 0.038, differencing 0.364; non-positive D 1 of 44
profile regenerated from fitted D: largest gap 3.2e-05
plane-free quadrature minus closed D: 3.1e-06 relative
molar volumes 7.1, 6.6 cm3/mol (rough): D changes up to 2.7 %
probe sd 1 um: D changes up to 0.13 %
ramp 10 K/min, Q 2.5 eV (rough): extra time 309 s = 0.09 %
temperature error 2 K: D changes 3.6 %
grain boundaries 0.5 nm, grains 500 um, D ratio 1e+04 (rough): 3 %
no test failed
```
